# Hard-Wall Confinement and the Effective Classical Thickness of a Nondegenerate Film: verification in Python

```python
"""
Result under test: a nondegenerate film of thickness t with hard walls holds
as many carriers as a classical film of thickness
    t_eff = t - lam/2 + 2 t sum_{k>=1} exp(-4 pi k^2 t^2 / lam^2),
at the same chemical potential measured from the band edge.
lam = h / sqrt(2 pi m k T) is the thermal de Broglie wavelength, with m the
mass along the film normal. t_eff = sheet density / classical bulk density.
Internal units: nm and eV; masses are in units of the free-electron mass.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

KINETIC = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/(2 m0), eV nm^2
KB = sc.k / sc.e                                    # eV/K

# Chosen model inputs for a silicon film and its oxide
M_LONG, M_TRANS = 0.916, 0.19
EPS_R = 11.7
BARRIER, M_OXIDE = 3.1, 0.5
ALPHA = 0.5                                         # nonparabolicity, 1/eV
T_FILM, TEMP = 10.0, 300.0
N_SHEET = 1e10 * 1e-14                              # 1/nm^2
KT = KB * TEMP
# valley count, mass along normal, in-plane density-of-states mass
VALLEYS = [(2, M_LONG, M_TRANS), (4, M_TRANS, np.sqrt(M_LONG * M_TRANS))]


def wavelength(mass, temp=TEMP):
    return sc.h / np.sqrt(2*np.pi*mass*sc.m_e*sc.k*temp) * 1e9


def hard_levels(t, mass, count=400):
    n = np.arange(1, count + 1)
    return KINETIC / mass * (np.pi * n / t)**2


def level_thickness(levels, mass, temp=TEMP):
    return wavelength(mass, temp) * np.sum(np.exp(-levels / (KB * temp)))


def poisson_thickness(t, lam):
    k = np.arange(1, 40)
    return t - lam/2 + 2*t*np.sum(np.exp(-4*np.pi*(k*t/lam)**2))


def valley_average(function):
    return sum(g * function(mz) for g, mz, _ in VALLEYS) / 6


def film_thickness(t, temp=TEMP):
    return valley_average(
        lambda m: level_thickness(hard_levels(t, m), m, temp))


def grid_levels(t, mass, potential=None, intervals=4000, count=40):
    step = t / intervals
    diagonal = np.full(intervals - 1, 2 * KINETIC / mass / step**2)
    if potential is not None:
        diagonal = diagonal + potential[1:-1]
    off = np.full(intervals - 2, -KINETIC / mass / step**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, count - 1))


# Effective thickness from a diagonalized Hamiltonian and a bulk k integral
for mass in (M_LONG, M_TRANS):
    k_max = np.sqrt(60 * KT * mass / KINETIC)
    bulk = quad(lambda k: np.exp(-KINETIC*k*k/(mass*KT)) / np.pi,
                0, k_max, epsabs=1e-13, epsrel=1e-11)[0]
    assert abs(bulk * wavelength(mass) - 1) < 1e-9
    direct = np.sum(np.exp(-grid_levels(T_FILM, mass) / KT)) / bulk
    # tolerance covers the second-order grid error of the levels
    assert abs(direct - poisson_thickness(T_FILM, wavelength(mass))) < 1e-5

# Fourier transform of the Gaussian
for a, k in ((0.7, 1), (1.3, 2)):
    transform = 2 * quad(lambda x: np.exp(-np.pi*a*x*x)*np.cos(2*np.pi*k*x),
                         0, 7, epsabs=1e-13, limit=200)[0]
    assert abs(transform - np.exp(-np.pi*k*k/a)/np.sqrt(a)) < 1e-11

# Exponentially small remainder and its two-sided bound, in units of lam
mp.mp.dps = 220
remainders = []
for ratio in (mp.mpf(1)/2, mp.mpf(1), mp.mpf(2)):
    boltzmann_sum = mp.fsum(mp.exp(-mp.pi*n*n/(4*ratio**2))
                            for n in range(1, 81))
    rest = boltzmann_sum - ratio + mp.mpf(1)/2
    leading = 2 * ratio * mp.exp(-4*mp.pi*ratio**2)
    assert leading < rest < leading / (1 - mp.exp(-12*mp.pi*ratio**2))
    remainders.append((float(ratio), float(rest)))


# Local density: sum over standing waves against sum over images
def mode_density(z, t, mass):
    n = np.arange(1, 401)
    weight = np.exp(-hard_levels(t, mass) / KT)
    return wavelength(mass)*2/t*np.sum(np.sin(n*np.pi*z/t)**2 * weight)


def image_density(z, t, lam):
    k = np.arange(-20, 21)
    return np.sum(np.exp(-4*np.pi*(k*t/lam)**2)
                  - np.exp(-4*np.pi*((z + k*t)/lam)**2))


lam_l, lam_t = wavelength(M_LONG), wavelength(M_TRANS)
for t in (4.0, T_FILM):
    for z in (0.3, 1.0, 0.41*t):
        assert abs(mode_density(z, t, M_TRANS)
                   - image_density(z, t, lam_t)) < 1e-10
thick = 4 * lam_t
wall_loss = quad(lambda z: 1 - mode_density(z, thick, M_TRANS),
                 0, thick/2, epsabs=1e-10)[0]
assert abs(wall_loss - lam_t/4) < 1e-7
z_test = 0.3 * lam_t
assert abs(mode_density(z_test, thick, M_TRANS)
           - (1 - np.exp(-4*np.pi*0.3**2))) < 1e-10


# Six-valley film: full sheet density over full bulk density
def sheet_density(mu, fermi):
    total = 0.0
    for g, mz, m_plane in VALLEYS:
        x = (mu - hard_levels(T_FILM, mz)) / KT
        occupation = np.log1p(np.exp(x)) if fermi else np.exp(x)
        total += 2*g*m_plane*KT/(4*np.pi*KINETIC)*np.sum(occupation)
    return total


x0 = -0.8
plane_integral = quad(lambda e: 1/(np.exp(e - x0) + 1), 0, 60)[0]
assert abs(plane_integral - np.log1p(np.exp(x0))) < 1e-8
m_dos = (M_LONG * M_TRANS**2)**(1/3)
n_c = 12 * (m_dos*KT/(4*np.pi*KINETIC))**1.5
t_eff = film_thickness(T_FILM)
assert abs(sheet_density(0.0, False)/n_c - t_eff) < 1e-9
mean_loss = (lam_l + 2*lam_t) / 6
law = T_FILM - mean_loss
assert abs(t_eff - law) < 1e-4 and t_eff > law

# Chemical potential at fixed sheet density, and Fermi statistics
mu_class = KT * np.log(N_SHEET / (n_c*T_FILM))
mu_film = brentq(lambda mu: sheet_density(mu, True) - N_SHEET,
                 -1.0, 0.2, xtol=1e-14)
shift = KT * np.log(T_FILM / t_eff)
assert abs(mu_film - mu_class - shift) < 1e-5
mu_boltz = mu_class + shift
fermi_change = sheet_density(mu_boltz, True)/N_SHEET - 1


# Finite oxide barrier with a mass step at each wall
def barrier_levels(t, mass):
    k_top = np.sqrt(BARRIER * mass / KINETIC) * (1 - 1e-12)

    def phase(k, n):
        kappa = np.sqrt(M_OXIDE*(BARRIER - KINETIC*k*k/mass)/KINETIC)
        return k*t - n*np.pi + 2*np.arctan2(k*M_OXIDE, kappa*mass)
    found, n = [], 1
    while phase(k_top, n) > 0:
        k = brentq(phase, 0, k_top, args=(n,), xtol=1e-13)
        found.append(KINETIC*k*k/mass)
        n += 1
    return np.array(found)


def barrier_grid_levels(mass, step=0.005, pad=2.5, count=4):
    side, inside = round(pad/step), round(T_FILM/step)
    cells = np.full(2*side + inside, 1/M_OXIDE)
    cells[side:side + inside] = 1/mass
    node = np.arange(1, len(cells))
    potential = np.where((node < side) | (node > side + inside), BARRIER, 0.0)
    potential[(node == side) | (node == side + inside)] = BARRIER/2
    diagonal = KINETIC/step**2*(cells[:-1] + cells[1:]) + potential
    off = -KINETIC/step**2*cells[1:-1]
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, count - 1))


for mass in (M_LONG, M_TRANS):
    matched = barrier_levels(T_FILM, mass)[:4]
    assert np.max(np.abs(barrier_grid_levels(mass)/matched - 1)) < 2e-4
t_barrier = valley_average(
    lambda m: level_thickness(barrier_levels(T_FILM, m), m))

# Nonparabolic band E(1 + alpha E) = parabolic energy, in film and bulk
a_np = ALPHA * KT
bulk_np = 2/np.sqrt(np.pi) * quad(
    lambda e: np.sqrt(e*(1 + a_np*e))*(1 + 2*a_np*e)*np.exp(-e),
    0, 80, epsabs=1e-11, limit=200)[0]


def nonparabolic_thickness(mass):
    gamma = hard_levels(T_FILM, mass) / KT
    e = (np.sqrt(1 + 4*a_np*gamma) - 1) / (2*a_np)
    return wavelength(mass)*np.sum(np.exp(-e)*(1 + 2*a_np*(e + 1)))/bulk_np


t_nonpar = valley_average(nonparabolic_thickness)
assert abs(t_nonpar - (T_FILM - mean_loss*(1 + 2*a_np)/bulk_np)) < 1e-3

# Band bending by the film's own charge; energy zero at the walls
z_grid = np.linspace(0, T_FILM, 4001)
profile = np.array([valley_average(
    lambda m: image_density(z, T_FILM, wavelength(m))) for z in z_grid])
cumulative = cumulative_trapezoid(profile, z_grid, initial=0)
assert abs(cumulative[-1] - t_eff) < 1e-5
enclosed = N_SHEET * (cumulative/cumulative[-1] - 0.5)
coulomb = sc.e / (sc.epsilon_0*EPS_R) * 1e9         # eV nm
bending = -coulomb * cumulative_trapezoid(enclosed, z_grid, initial=0)
peak = bending.max()
bend_bound = coulomb * N_SHEET * T_FILM / 4
assert bend_bound/2 < peak < bend_bound
t_bent = valley_average(
    lambda m: level_thickness(grid_levels(T_FILM, m, bending), m))
assert t_eff*np.exp(-peak/KT) < t_bent < t_eff
n_bend = 4 * KT / (coulomb*T_FILM)

print(f"film thickness: {T_FILM:.1f} nm")
print(f"temperature: {TEMP:.0f} K")
print(f"thermal energy kT: {KT*1e3:.2f} meV")
print(f"longitudinal mass: {M_LONG:.3f} m0")
print(f"transverse mass: {M_TRANS:.3f} m0")
print(f"relative permittivity of film: {EPS_R:.1f}")
print(f"sheet density: {N_SHEET*1e14:.1e} cm^-2")
print(f"wavelength, longitudinal mass: {lam_l:.3f} nm")
print(f"wavelength, transverse mass: {lam_t:.3f} nm")
for name, mass in (("longitudinal", M_LONG), ("transverse", M_TRANS)):
    print(f"lowest level, {name}: {hard_levels(T_FILM, mass)[0]*1e3:.2f} meV")
    print(f"t_eff, {name} valleys: "
          f"{level_thickness(hard_levels(T_FILM, mass), mass):.4f} nm")
print(f"valley-averaged half wavelength: {mean_loss:.4f} nm")
print(f"t_eff, linear law: {law:.5f} nm")
print(f"t_eff, full level sum: {t_eff:.5f} nm")
print(f"remainder, full minus linear: {t_eff - law:.2e} nm")
print(f"t_eff / t: {t_eff/T_FILM:.4f}")
print(f"bulk effective density of states: {n_c*1e21:.3e} cm^-3")
print(f"classical mu - Ec: {mu_class*1e3:.2f} meV")
print(f"film mu - Ec, Fermi statistics: {mu_film*1e3:.2f} meV")
print(f"shift kT ln(t/t_eff): {shift*1e3:.2f} meV")
print(f"one-wall loss, transverse, by quadrature: {wall_loss:.4f} nm")
print(f"transverse density 1 nm from wall / bulk: "
      f"{mode_density(1.0, T_FILM, M_TRANS):.4f}")
for ratio, rest in remainders:
    print(f"remainder/lam at t/lam = {ratio:.1f}: {rest:.3e}")
for t in (3.0, 5.0, 7.0, 15.0, 20.0):
    print(f"t = {t:.0f} nm: full {film_thickness(t):.4f} nm, "
          f"linear {t - mean_loss:.4f} nm")
print(f"oxide barrier: {BARRIER:.1f} eV")
print(f"oxide mass: {M_OXIDE:.2f} m0")
print(f"t_eff with finite barrier: {t_barrier:.3f} nm")
print(f"change from finite barrier: {t_barrier - t_eff:+.3f} nm")
print(f"nonparabolicity: {ALPHA:.2f} eV^-1")
print(f"change from nonparabolicity: {t_nonpar - t_eff:+.3f} nm")
print(f"sheet-density change, Fermi statistics: {fermi_change*100:+.4f} %")
print(f"band bending, wall to centre: {peak*1e3:.3f} meV")
print(f"change from band bending: {t_bent - t_eff:+.4f} nm")
print(f"density where bending bound equals kT: {n_bend*1e14:.2e} cm^-2")
for temp in (250.0, 400.0):
    print(f"t_eff at {temp:.0f} K: {film_thickness(T_FILM, temp):.3f} nm")
print("no test failed")
```

Running it gives:

```
film thickness: 10.0 nm
temperature: 300 K
thermal energy kT: 25.85 meV
longitudinal mass: 0.916 m0
transverse mass: 0.190 m0
relative permittivity of film: 11.7
sheet density: 1.0e+10 cm^-2
wavelength, longitudinal mass: 4.496 nm
wavelength, transverse mass: 9.873 nm
lowest level, longitudinal: 4.11 meV
t_eff, longitudinal valleys: 7.7518 nm
lowest level, transverse: 19.79 meV
t_eff, transverse valleys: 5.0636 nm
valley-averaged half wavelength: 4.0404 nm
t_eff, linear law: 5.95964 nm
t_eff, full level sum: 5.95967 nm
remainder, full minus linear: 3.36e-05 nm
t_eff / t: 0.5960
bulk effective density of states: 2.738e+19 cm^-3
classical mu - Ec: -204.62 meV
film mu - Ec, Fermi statistics: -191.23 meV
shift kT ln(t/t_eff): 13.38 meV
one-wall loss, transverse, by quadrature: 2.4682 nm
transverse density 1 nm from wall / bulk: 0.1209
remainder/lam at t/lam = 0.5: 4.322e-02
remainder/lam at t/lam = 1.0: 6.975e-06
remainder/lam at t/lam = 2.0: 5.916e-22
t = 3 nm: full 0.2594 nm, linear -1.0404 nm
t = 5 nm: full 1.2252 nm, linear 0.9596 nm
t = 7 nm: full 2.9765 nm, linear 2.9596 nm
t = 15 nm: full 10.9596 nm, linear 10.9596 nm
t = 20 nm: full 15.9596 nm, linear 15.9596 nm
oxide barrier: 3.1 eV
oxide mass: 0.50 m0
t_eff with finite barrier: 6.565 nm
change from finite barrier: +0.605 nm
nonparabolicity: 0.50 eV^-1
change from nonparabolicity: +0.089 nm
sheet-density change, Fermi statistics: -0.0157 %
band bending, wall to centre: 0.251 meV
change from band bending: -0.0461 nm
density where bending bound equals kT: 6.69e+11 cm^-2
t_eff at 250 K: 5.574 nm
t_eff at 400 K: 6.501 nm
no test failed
```
